# Absorption Limit of a Mirror-Symmetric Photonic-Crystal Slab with One Resonance: a numerical check

```python
"""Result under test: a mirror-symmetric periodic slab with one absorbing
resonance, lit from one side, absorbs
    A = 2 gr ga / ((w - w0)^2 + (gr + ga)^2) <= 1/2,
with equality on resonance at gr = ga.
gr, ga: amplitude decay rates by radiation (both sides) and by absorption.
Independent road: Maxwell's equations for a slotted silicon membrane, electric
field along the slots, solved by a Fourier modal method. Lengths are in nm,
rates in 1/ps, time factor exp(-i w t)."""
import numpy as np
from scipy.constants import c
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar

C = c * 1e-3                    # speed of light in nm/ps
REF = 850.0                     # design wavelength, nm
THICK = 100.0                   # membrane thickness, nm
MEAN_SLOT = 60.0                # mean slot width, nm
INDEX = 3.65                    # rough silicon index near 850 nm
ALPHA = 500.0                   # rough silicon absorption coefficient, 1/cm
design = {"period": None}       # filled by the period search


def solve(lam, diff, alpha, period=None, n_in=1.0, n_out=1.0, sin_in=0.0,
          orders=7, index=INDEX, slope=0.0, mean=MEAN_SLOT, heat=False):
    """Amplitudes r, t and absorbed fraction; optionally also Joule heat."""
    period = period or design["period"]
    k0 = 2 * np.pi / lam
    kappa = alpha * 1e-7 * REF / (4 * np.pi)
    eps = (index + slope * (lam - REF) + 1j * kappa) ** 2
    m = np.arange(-orders, orders + 1)
    g = m[:, None] - m[None, :]
    f1, f2 = (mean + diff / 2) / period, (mean - diff / 2) / period
    slots = f1 * np.sinc(g * f1) + (-1.0) ** g * f2 * np.sinc(g * f2)
    E = eps * np.eye(len(m)) - (eps - 1) * slots
    kx = n_in * sin_in + m * lam / period
    q2, W = np.linalg.eig(np.diag(kx ** 2) - E)
    Q = np.sqrt(q2 + 0j)
    X = np.exp(-Q * k0 * THICK)

    def normal_k(n):
        kz = 1j * np.sqrt(kx ** 2 - n ** 2 + 0j)
        kz[orders] = np.sqrt(n ** 2 - kx[orders] ** 2 + 0j)
        return kz

    k1, k2 = normal_k(n_in), normal_k(n_out)
    a1, a2, WQ = 1j * k1[:, None] * W, 1j * k2[:, None] * W, W * Q
    system = np.block([[a1 - WQ, (a1 + WQ) * X], [(a2 + WQ) * X, a2 - WQ]])
    source = np.zeros(2 * len(m), complex)
    source[orders] = 2j * k1[orders]
    coef = np.linalg.solve(system, source)
    down, up = coef[:len(m)], coef[len(m):]
    r = (W @ (down + X * up))[orders] - 1
    t = (W @ (X * down + up))[orders]
    absorbed = 1 - abs(r) ** 2 - abs(t) ** 2 * (k2[orders] / k1[orders]).real
    if not heat:
        return r, t, absorbed
    z = np.linspace(0, THICK, 401)
    field = W @ (np.exp(-np.outer(Q, k0 * z)) * down[:, None]
                 + np.exp(-np.outer(Q, k0 * (THICK - z))) * up[:, None])
    loss = (E - E.conj().T) / 2j
    density = np.einsum("iz,ij,jz->z", field.conj(), loss, field).real
    return r, t, absorbed, k0 * simpson(density, x=z) / k1[orders].real


def pole(diff, alpha, guess, **opt):
    """Complex wavenumber where t diverges, by repeated one-pole fits."""
    k = 2 * np.pi / guess + 0j
    d = 1e-3 * abs(k)
    u = np.exp(1j * (0.5 + 2 * np.pi * np.arange(3) / 3))
    for _ in range(40):
        s = np.array([solve(2 * np.pi / (k + d * v), diff, alpha, **opt)[1]
                      for v in u])
        fit = np.linalg.solve(np.column_stack([s, np.ones(3), u]), s * u)
        step = d * fit[0]
        k = k + step
        if abs(step) < 1e-8 * abs(k):
            break
        d = np.clip(0.3 * abs(step), 1e-6 * abs(k), 2e-3 * abs(k))
    else:
        raise AssertionError("pole search did not converge")
    assert k.imag < 0 and abs(2 * np.pi / k.real / REF - 1) < 0.15
    return k


def rates(diff, alpha, guess, **opt):
    """Resonance wavelength, radiative rate, absorptive rate."""
    bare = pole(diff, 0.0, guess, **opt)
    lossy = pole(diff, alpha, 2 * np.pi / bare.real, **opt)
    gr = -C * bare.imag
    return 2 * np.pi / lossy.real, gr, -C * lossy.imag - gr


def peak(diff, alpha, lam, total, **opt):
    """Wavelength and height of the absorption maximum from Maxwell."""
    half = lam ** 2 * total / (2 * np.pi * C)
    best = minimize_scalar(lambda x: -solve(x, diff, alpha, **opt)[2],
                           bounds=(lam - half, lam + half), method="bounded",
                           options={"xatol": 1e-4})
    return best.x, -best.fun


def formula(gr, ga, detuning=0.0):
    return 2 * gr * ga / (detuning ** 2 + (gr + ga) ** 2)


# Coupled-mode scattering matrix with arbitrary direct path, both parities
for even_phase, odd_phase in ((0.3, 2.1), (1.7, -0.8), (-2.5, 0.4)):
    for parity in (1, -1):
        se, so = np.exp(1j * even_phase), np.exp(1j * odd_phase)
        direct = 0.5 * np.array([[se + so, se - so], [se - so, se + so]])
        own = even_phase if parity == 1 else odd_phase
        for gr, ga, det in ((1, 1, 0), (2, 0.5, 0.7), (0.3, 1.1, -0.4)):
            out = 1j * np.exp(0.5j * own) * np.sqrt(gr) * np.array([1, parity])
            S = direct + np.outer(out, out) / (-1j * det + gr + ga)
            lost = 1 - np.sum(abs(S[:, 0]) ** 2)
            assert abs(lost - formula(gr, ga, det)) < 1e-12

# Solver against the closed formula for a uniform slab
r1 = (1 - INDEX) / (1 + INDEX)
ph = np.exp(2j * np.pi * INDEX * THICK / REF)
airy = (1 - r1 ** 2) * ph / (1 - r1 ** 2 * ph ** 2)
assert abs(solve(REF, 0.0, 0.0, period=450.0, mean=0.0)[1] - airy) < 1e-9

# Period that puts the resonance near the design wavelength
periods = np.arange(380.0, 560.0, 0.25)
scan = [solve(REF, 12.0, ALPHA, period=p)[2] for p in periods]
assert max(scan) > 0.1
design["period"] = float(np.round(periods[int(np.argmax(scan))]))

# Width difference at which the two rates are equal
guess, last, bracket = REF, None, None
for diff in np.arange(3.0, 90.0, 3.0):
    guess, gr, ga = rates(diff, ALPHA, guess)
    if gr > ga:
        bracket = (last, diff)
        break
    last = diff
assert bracket is not None and bracket[0] is not None


def mismatch(diff):
    _, gr, ga = rates(diff, ALPHA, guess)
    return np.log(gr / ga)


crit = brentq(mismatch, *bracket, xtol=1e-5)
lam0, gr0, ga0 = rates(crit, ALPHA, guess)
tot0 = gr0 + ga0
lam_pk, a_pk = peak(crit, ALPHA, lam0, tot0)
r, t, a_here, joule = solve(lam_pk, crit, ALPHA, heat=True)
a_even, a_odd = 1 - abs(r + t) ** 2, 1 - abs(r - t) ** 2
assert abs(solve(lam_pk, crit, 0.0)[2]) < 1e-8
assert abs(joule - a_here) < 1e-5
assert abs(a_pk - 0.5) < 0.015
assert a_even > 0.97 and a_odd < 0.03

print(f"thickness {THICK:.0f} nm, mean slot width {MEAN_SLOT:.0f} nm")
print(f"silicon index {INDEX}, absorption coefficient {ALPHA:.0f} 1/cm")
print(f"grating period {design['period']:.0f} nm")
print(f"single-pass absorption {100*(1-np.exp(-ALPHA*THICK*1e-7)):.2f} %")
print(f"slot width difference for equal rates {crit:.2f} nm")
print(f"slot widths {MEAN_SLOT+crit/2:.2f} and {MEAN_SLOT-crit/2:.2f} nm")
print(f"resonance wavelength {lam0:.2f} nm")
print(f"radiative rate {gr0:.3f} 1/ps, absorptive rate {ga0:.3f} 1/ps")
w0 = 2 * np.pi * C / lam0
print(f"radiative Q {w0/(2*gr0):.0f}, absorptive Q {w0/(2*ga0):.0f}, "
      f"total Q {w0/(2*tot0):.0f}")
print(f"full linewidth {lam0**2*tot0/(np.pi*C):.2f} nm")
print(f"Maxwell peak absorption {100*a_pk:.2f} % at {lam_pk:.2f} nm")
print(f"Joule heat at the peak {100*joule:.2f} %")
print(f"reflected {100*abs(r)**2:.2f} %, transmitted {100*abs(t)**2:.2f} %")
print(f"two beams in phase: absorbed {100*a_even:.2f} %")
print(f"two beams in antiphase: absorbed {100*a_odd:.2f} %")

# Line shape at detunings of one total decay rate
for sign in (-1, 1):
    lam = 2 * np.pi * C / (w0 + sign * tot0)
    got, want = solve(lam, crit, ALPHA)[2], formula(gr0, ga0, tot0)
    assert abs(got - want) < 0.02
    print(f"detuning {sign*tot0:+.3f} 1/ps: Maxwell {100*got:.2f} %, "
          f"formula {100*want:.2f} %")

# Vary the radiative rate through the geometry
print("width difference nm | rad, abs rate 1/ps | Maxwell, formula %")
for factor in (0.5, 0.75, 1.0, 1.35, 1.8):
    diff = min(factor * crit, 1.9 * MEAN_SLOT)
    lam, gr, ga = rates(diff, ALPHA, lam0)
    got = peak(diff, ALPHA, lam, gr + ga)[1]
    assert abs(got - formula(gr, ga)) < 0.02
    print(f"{diff:.2f} | {gr:.3f}, {ga:.3f} | "
          f"{100*got:.2f}, {100*formula(gr, ga):.2f}")


def negative_peak(diff):
    lam, gr, ga = rates(diff, ALPHA, lam0)
    return -peak(diff, ALPHA, lam, gr + ga)[1]


best = minimize_scalar(negative_peak, bounds=(0.6 * crit, 1.6 * crit),
                       method="bounded", options={"xatol": 0.02})
assert abs(best.x / crit - 1) < 0.1
print(f"width difference of largest Maxwell peak {best.x:.2f} nm, "
      f"peak {-100*best.fun:.2f} %")

# Vary the absorptive rate through the material
print("absorption coefficient 1/cm | abs rate 1/ps | Maxwell, formula %")
for factor in (0.25, 0.5, 2.0, 4.0):
    lam, gr, ga = rates(crit, factor * ALPHA, lam0)
    got = peak(crit, factor * ALPHA, lam, gr + ga)[1]
    assert abs(ga / (factor * ga0) - 1) < 0.03
    assert abs(got - formula(gr, ga)) < 0.03 and got < a_pk
    print(f"{factor*ALPHA:.0f} | {ga:.3f} | "
          f"{100*got:.2f}, {100*formula(gr, ga):.2f}")

# Effects outside the model, for the same membrane
print("Neglected effects:")
off = solve(lam0 - 30, crit, ALPHA)[2]
print(f"absorption 30 nm below resonance {100*off:.2f} %")
lam_b, gr_b, ga_b = rates(crit, ALPHA, lam0, orders=11)
a_b = peak(crit, ALPHA, lam_b, gr_b + ga_b, orders=11)[1]
assert abs(a_b - a_pk) < 0.01
print(f"larger basis: resonance {lam_b:.2f} nm, peak {100*a_b:.2f} %")

near = lam0
for n_sub in (1.1, 1.2, 1.3, 1.4, 1.45):
    near = 2 * np.pi / pole(crit, 0.0, near, n_out=n_sub).real
lam_s, gr_s, ga_s = rates(crit, ALPHA, near, n_out=n_sub)
top = peak(crit, ALPHA, lam_s, gr_s + ga_s, n_out=n_sub)[1]
bottom = peak(crit, ALPHA, lam_s, gr_s + ga_s, n_in=n_sub)[1]
both = 2 * formula(gr_s, ga_s)
assert abs(top + bottom - both) < 0.03
print(f"oxide substrate, index {n_sub}: resonance {lam_s:.2f} nm")
print(f"  radiative {gr_s:.3f} 1/ps, absorptive {ga_s:.3f} 1/ps")
print(f"  peak from air {100*top:.2f} %, from oxide {100*bottom:.2f} %")
print(f"  sum {100*(top+bottom):.2f} %, formula for sum {100*both:.2f} %")

slope = -7e-4                   # rough silicon index slope, 1/nm
lam_d, gr_d, ga_d = rates(crit, ALPHA, lam0, slope=slope)
a_d = peak(crit, ALPHA, lam_d, gr_d + ga_d, slope=slope)[1]
print(f"index slope {slope:.1e} 1/nm: radiative {gr_d:.3f} 1/ps, "
      f"absorptive {ga_d:.3f} 1/ps, peak {100*a_d:.2f} %")

heating, thermo = 30.0, 3e-4    # K, rough index change per K
hot = INDEX + heating * thermo
lam_h = rates(crit, ALPHA, lam0, index=hot)[0]
a_h = solve(lam_pk, crit, ALPHA, index=hot)[2]
print(f"heating {heating:.0f} K at {thermo:.0e} 1/K: "
      f"shift {lam_h-lam0:.2f} nm, fixed-wavelength absorption {100*a_h:.2f} %")

error = 3.0                     # nm, error of the slot width difference
lam_e, gr_e, ga_e = rates(crit + error, ALPHA, lam0)
a_e = peak(crit + error, ALPHA, lam_e, gr_e + ga_e)[1]
print(f"width difference {error:.0f} nm too large: peak {100*a_e:.2f} %")

waist = 10000.0                 # nm, 1/e^2 intensity radius of the beam
spread = lam_pk / (np.pi * waist)
sines = np.linspace(-2, 2, 41) * spread
weight = np.exp(-2 * (sines / spread) ** 2)
a_angle = [solve(lam_pk, crit, ALPHA, sin_in=s)[2] for s in sines]
a_beam = np.sum(weight * a_angle) / np.sum(weight)
print(f"beam radius {waist/1000:.0f} um, half-angle "
      f"{np.degrees(np.arcsin(spread)):.2f} deg: absorption {100*a_beam:.2f} %")

print("PASS")
```

It prints:

```
thickness 100 nm, mean slot width 60 nm
silicon index 3.65, absorption coefficient 500 1/cm
grating period 432 nm
single-pass absorption 0.50 %
slot width difference for equal rates 31.13 nm
slot widths 75.57 and 44.43 nm
resonance wavelength 850.93 nm
radiative rate 1.840 1/ps, absorptive rate 1.840 1/ps
radiative Q 602, absorptive Q 602, total Q 301
full linewidth 2.83 nm
Maxwell peak absorption 50.23 % at 850.93 nm
Joule heat at the peak 50.23 %
reflected 24.89 %, transmitted 24.89 %
two beams in phase: absorbed 100.00 %
two beams in antiphase: absorbed 0.46 %
detuning -3.680 1/ps: Maxwell 25.20 %, formula 25.00 %
detuning +3.680 1/ps: Maxwell 25.37 %, formula 25.00 %
width difference nm | rad, abs rate 1/ps | Maxwell, formula %
15.57 | 0.460, 1.840 | 32.26, 31.99
23.35 | 1.035, 1.840 | 46.31, 46.08
31.13 | 1.840, 1.840 | 50.23, 50.00
42.03 | 3.357, 1.840 | 45.98, 45.74
56.04 | 5.988, 1.839 | 36.21, 35.95
width difference of largest Maxwell peak 31.13 nm, peak 50.23 %
absorption coefficient 1/cm | abs rate 1/ps | Maxwell, formula %
125 | 0.460 | 32.07, 32.00
250 | 0.920 | 44.56, 44.44
1000 | 3.680 | 44.92, 44.44
2000 | 7.359 | 33.06, 32.00
Neglected effects:
absorption 30 nm below resonance 0.51 %
larger basis: resonance 851.30 nm, peak 50.23 %
oxide substrate, index 1.45: resonance 866.96 nm
  radiative 2.191 1/ps, absorptive 1.706 1/ps
  peak from air 50.61 %, from oxide 48.27 %
  sum 98.88 %, formula for sum 98.45 %
index slope -7.0e-04 1/nm: radiative 1.605 1/ps, absorptive 1.605 1/ps, peak 50.23 %
heating 30 K at 3e-04 1/K: shift 1.88 nm, fixed-wavelength absorption 18.35 %
width difference 3 nm too large: peak 49.81 %
beam radius 10 um, half-angle 1.55 deg: absorption 49.94 %
PASS
```
